**Quasi-steady radical error in A → R → P kinetics**

For precursor decay rate `kf`, radical loss rate `kl` and `eps = kf/kl < 1`, the quasi-steady density `Rq = eps*A` has a relative error `Rq/R - 1` that tends to `-eps` after the transient. The program compares the closed error formula with matrix exponentials of the rate equations, and the radical density with a quadrature over past formation. It also asserts the time and height of the radical maximum, the settling time, the second-order errors of two corrected forms, the bound on the product error and the failure for `eps >= 1`. A run with a constant precursor confirms that the lasting error disappears when the precursor does not decay. For trace SiH4 in argon, with rough typical inputs, the output gives `eps = 0.0207` and an error of -2.07 % at `t = 1/kf`. In an extended kinetic run, the return of 60 % of the lost radicals from the wall as SiH4 reduces this error to -0.82 %. In undiluted SiH4, with `kf` and `kl` kept the same, radical recombination makes `Rq` 68 % too high at `t = 1/kf` (25.6 ms), so the first-order model no longer applies.

## Check in Python

```python
"""Quasi-steady radical error for precursor A -> radical R -> product P.

Result under test, with eps = kf/kl < 1 and Rq = eps*A:
    Rq/R - 1 = -eps + (1-eps)/(exp((kl-kf)*t)-1)  ->  -eps.
kf: precursor decay (radical formation) rate; kl: radical loss rate.
A, R, P are densities, A(0)=1 in the tests, R(0)=P(0)=0.
The reference side is a matrix exponential of the rate equations,
quadrature, or direct integration, never the closed formula.
The example is trace SiH4 in argon, with SiH3 as the radical.
All its plasma, transport and surface inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar


def densities(kf, kl, t):
    """A, R, P from the rate matrix, starting with A=1."""
    rates = np.array([[-kf, 0, 0], [kf, -kl, 0], [0, kl, 0]], float)
    return expm(rates * t)[:, 0]


def numerical_error(kf, kl, t):
    a, r, _ = densities(kf, kl, t)
    return kf * a / (kl * r) - 1


def error_formula(kf, kl, t):
    eps = kf / kl
    return -eps + (1 - eps) / np.expm1((kl - kf) * t)


def settling_time(kf, kl, fraction):
    eps = kf / kl
    return np.log(1 + (1 - eps) / (fraction * eps)) / (kl - kf)


# Tests in units where the radical loss rate is one.
late_errors = []
for eps in (0.01, 0.05, 0.1, 0.3):
    for t in (0.2, 1.0, 4.0, 12.0):
        assert abs(numerical_error(eps, 1, t)
                   - error_formula(eps, 1, t)) < 1e-8
        memory = quad(lambda s: eps * np.exp(-eps * (t - s) - s),
                      0, t, epsabs=1e-13)[0]
        assert abs(memory - densities(eps, 1, t)[1]) < 1e-10
    late = 20 / (1 - eps)
    a, r, p = densities(eps, 1, late)
    late_error = eps * a / r - 1
    late_errors.append((eps, late_error))
    assert abs(late_error + eps) < 1e-7
    assert abs(r / (eps * a) - 1 - eps / (1 - eps)) < 1e-7
    # The first correction leaves a second-order error.
    assert abs(eps * a * (1 + eps) / r - 1 + eps**2) < 1e-7
    delayed = eps * densities(eps, 1, late - 1)[0]
    assert abs(delayed / r - 1 + eps**2 / 2) < 0.5 * eps**3 + 1e-7
    # Radical maximum, sign change and largest product error.
    peak = minimize_scalar(lambda t: -densities(eps, 1, t)[1],
                           bounds=(0.01, 20), method="bounded",
                           options={"xatol": 1e-9})
    crossing = brentq(lambda t: numerical_error(eps, 1, t), 0.01, 20)
    formula_time = np.log(1 / eps) / (1 - eps)
    # A maximum is flat, so its location is less sharp than its height.
    assert abs(peak.x - formula_time) < 1e-4
    assert abs(crossing - formula_time) < 1e-7
    assert abs(-peak.fun - eps ** (1 / (1 - eps))) < 1e-9
    product_gap = max(1 - x[0] - x[2] for x in
                      (densities(eps, 1, t) for t in np.linspace(0, 20, 401)))
    assert 0.999 * -peak.fun < product_gap < -peak.fun + 1e-10 < eps
    for fraction in (0.1, 0.5):
        found = brentq(lambda t: numerical_error(eps, 1, t) + eps
                       - fraction * eps, 0.01, 25)
        assert abs(found - settling_time(eps, 1, fraction)) < 1e-6
    # With a precursor that does not decay, the lag error disappears.
    held = expm(np.array([[0, 0], [eps, -1]], float) * 25)[:, 0]
    assert abs(eps * held[0] / held[1] - 1) < 1e-9

# Without a faster loss, the radical never settles onto Rq.
for t in (2.0, 5.0, 9.0):
    a, r, _ = densities(1, 1, t)
    assert abs(r / a - t) < 1e-7 * t
    a, r, _ = densities(1.5, 1, t)
    assert abs(r / (1.5 * a) / (np.expm1(0.5 * t) / 0.5) - 1) < 1e-7

# Rough typical inputs; lengths in cm, times in s, densities in cm^-3.
pressure, temperature, gap = 0.050, 500.0, 3.0
silane_fraction = 1e-3
electron_density, electron_coefficient = 1e10, 3e-9
metastable_density, metastable_coefficient = 3e10, 3e-10
pressure_diffusion, wall_probability = 200.0, 0.26
recombination, residence_time = 1.5e-10, 1.0
branch, wall_return = 0.5, 0.6
abstraction, silylene_coefficient = 2e-12, 2e-10

gas_density = pressure * const.torr / (const.k * temperature) * 1e-6
A0 = silane_fraction * gas_density
mass = (28.085 + 3 * 1.008) * const.atomic_mass
speed = 100 * np.sqrt(8 * const.k * temperature / (np.pi * mass))
diffusion = pressure_diffusion / pressure
wall_velocity = speed * wall_probability / (2 * (2 - wall_probability))
diffusion_time = gap**2 / (12 * diffusion)
surface_time = gap / (2 * wall_velocity)
kf = (electron_density * electron_coefficient
      + metastable_density * metastable_coefficient)
kl = 1 / (diffusion_time + surface_time)
eps = kf / kl
t_peak = np.log(1 / eps) / (kl - kf)
t_ten = settling_time(kf, kl, 0.1)
t_fold = 1 / kf


def extended(b=1.0, returned=0.0, krr=0.0, flow=0.0, start=A0):
    """Rq/R-1 at t=1/kf, with extra processes switched on."""
    def rhs(t, y):
        a, r = y
        return [-kf * a + returned * kl * r + flow * (1 - a),
                b * kf * a - kl * r - 2 * krr * start * r**2 - flow * r]
    run = solve_ivp(rhs, (0, t_fold), [1, 0], method="LSODA",
                    rtol=1e-10, atol=1e-14)
    assert run.success
    a, r = run.y[:, -1]
    return b * kf * a / (kl * r) - 1


ideal = extended()
branched = extended(b=branch)
returned = extended(returned=wall_return)
recombined = extended(krr=recombination)
flowing = extended(flow=1 / residence_time)
combined = extended(branch, wall_return, recombination, 1 / residence_time)
undiluted = extended(krr=recombination, start=gas_density)
assert abs(ideal + eps) < 1e-6 and abs(branched + eps) < 1e-6
assert abs(returned + (1 - wall_return) * eps) < 2 * eps**2
assert abs(recombined - ideal) < 0.2 * eps
assert abs(flowing - ideal) < 0.2 * eps
assert -eps < combined < 0
assert undiluted > 0.2

# Resolved diffusion between two partly absorbing plates.
cells = 300
dx = gap / cells
loss = np.zeros((cells, cells))
for i in range(cells - 1):
    g = diffusion / dx**2
    loss[i, i] += g
    loss[i + 1, i + 1] += g
    loss[i, i + 1] -= g
    loss[i + 1, i] -= g
wall_g = 1 / (1 / wall_velocity + dx / (2 * diffusion)) / dx
loss[0, 0] += wall_g
loss[-1, -1] += wall_g
uniform = np.ones(cells)
steady_time = np.linalg.solve(loss, uniform).mean()
moving_time = np.linalg.solve(loss - kf * np.eye(cells), uniform).mean()
resolved_error = steady_time / moving_time - 1
x = (np.arange(cells) + 0.5) * dx
peaked = np.sin(np.pi * x / gap)
peaked_time = np.linalg.solve(loss, peaked / peaked.mean()).mean()
assert abs(steady_time * kl - 1) < 1e-4
assert abs(resolved_error + eps) < 0.2 * eps

print("Late error Rq/R-1 from the rate matrix:")
for value, err in late_errors:
    print(f"  eps = {value:.2f}: {100 * err:.3f} %")
print("Inputs (rough typical values):")
print(f"  pressure {1000 * pressure:.0f} mTorr, gas {temperature:.0f} K")
print(f"  plate gap {gap:.1f} cm, SiH4 share {100 * silane_fraction:.1f} %")
print(f"  electron density {electron_density:.1e} cm^-3")
print(f"  electron-impact coefficient {electron_coefficient:.1e} cm3/s")
print(f"  Ar metastable density {metastable_density:.1e} cm^-3")
print(f"  metastable coefficient {metastable_coefficient:.1e} cm3/s")
print(f"  pressure x diffusion {pressure_diffusion:.0f} Torr cm2/s")
print(f"  wall loss probability {wall_probability:.2f}")
print("Derived quantities:")
print(f"  total gas density {gas_density:.3e} cm^-3")
print(f"  initial SiH4 density A0 {A0:.3e} cm^-3")
print(f"  SiH3 mean speed {speed:.3e} cm/s")
print(f"  diffusion coefficient D {diffusion:.0f} cm2/s")
print(f"  wall loss velocity h {wall_velocity:.0f} cm/s")
print(f"  diffusion time {1000 * diffusion_time:.4f} ms")
print(f"  surface time {1000 * surface_time:.4f} ms")
print(f"  kf {kf:.1f} 1/s, kl {kl:.1f} 1/s")
print(f"  eps {eps:.5f}")
print(f"  radical lifetime 1/kl {1000 / kl:.4f} ms")
print(f"  precursor time 1/kf {1000 * t_fold:.3f} ms")
print(f"  radical peak and sign change {1000 * t_peak:.3f} ms")
print(f"  error within 10 % of -eps after {1000 * t_ten:.3f} ms")
print(f"  peak SiH3 density {A0 * densities(kf, kl, t_peak)[1]:.3e} cm^-3")
print("t (ms), R (cm^-3), Rq (cm^-3), Rq/R-1 (%):")
for t in (1 / kl, t_peak, t_ten, t_fold):
    a, r, p = densities(kf, kl, t)
    print(f"  {1000*t:.3f}, {A0*r:.4e}, {A0*eps*a:.4e}, "
          f"{100*numerical_error(kf, kl, t):.3f}")
a, r, p = densities(kf, kl, t_fold)
print(f"Product error Pq/P-1 at 1/kf: {100 * ((1 - a) / p - 1):.3f} %")
print(f"Corrected Rq(1+eps) error at 1/kf: "
      f"{100 * (eps * a * (1 + eps) / r - 1):.4f} %")
print("Neglected effects, Rq/R-1 at t=1/kf:")
print(f"  none {100 * ideal:.3f} %")
print(f"  SiH3 branch {branch:.1f}: {100 * branched:.3f} %")
print(f"  wall return of SiH4 {wall_return:.1f}: {100 * returned:.3f} %")
print(f"  recombination {recombination:.1e} cm3/s: {100*recombined:.3f} %")
print(f"  feed and pumping, {residence_time:.1f} s: {100 * flowing:.3f} %")
print(f"  these four together {100 * combined:.3f} %")
print(f"  undiluted SiH4, recombination only {100 * undiluted:.1f} %")
print(f"Resolved diffusion, late error {100 * resolved_error:.3f} %")
print(f"Centre-peaked source changes wall time by "
      f"{100 * (peaked_time / steady_time - 1):.2f} %")
print(f"H abstraction rate/kl (k={abstraction:.0e} cm3/s): "
      f"{100 * abstraction * A0 / kl:.3f} %")
print(f"SiH2+SiH4 rate/kf, upper estimate (k={silylene_coefficient:.0e} "
      f"cm3/s): {100*silylene_coefficient*(1-branch)*A0/kl:.2f} %")
print(f"Knudsen number 3D/(speed*gap): {3*diffusion/(speed*gap):.3f}")
print("checks complete")
```

Output:

```
Late error Rq/R-1 from the rate matrix:
  eps = 0.01: -1.000 %
  eps = 0.05: -5.000 %
  eps = 0.10: -10.000 %
  eps = 0.30: -30.000 %
Inputs (rough typical values):
  pressure 50 mTorr, gas 500 K
  plate gap 3.0 cm, SiH4 share 0.1 %
  electron density 1.0e+10 cm^-3
  electron-impact coefficient 3.0e-09 cm3/s
  Ar metastable density 3.0e+10 cm^-3
  metastable coefficient 3.0e-10 cm3/s
  pressure x diffusion 200 Torr cm2/s
  wall loss probability 0.26
Derived quantities:
  total gas density 9.656e+14 cm^-3
  initial SiH4 density A0 9.656e+11 cm^-3
  SiH3 mean speed 5.833e+04 cm/s
  diffusion coefficient D 4000 cm2/s
  wall loss velocity h 4358 cm/s
  diffusion time 0.1875 ms
  surface time 0.3442 ms
  kf 39.0 1/s, kl 1880.9 1/s
  eps 0.02073
  radical lifetime 1/kl 0.5317 ms
  precursor time 1/kf 25.641 ms
  radical peak and sign change 2.104 ms
  error within 10 % of -eps after 3.344 ms
  peak SiH3 density 1.845e+10 cm^-3
t (ms), R (cm^-3), Rq (cm^-3), Rq/R-1 (%):
  0.532, 1.2505e+10, 1.9612e+10, 56.830
  2.104, 1.8445e+10, 1.8445e+10, 0.000
  3.344, 1.7909e+10, 1.7574e+10, -1.866
  25.641, 7.5219e+09, 7.3660e+09, -2.073
Product error Pq/P-1 at 1/kf: 1.248 %
Corrected Rq(1+eps) error at 1/kf: -0.0430 %
Neglected effects, Rq/R-1 at t=1/kf:
  none -2.073 %
  SiH3 branch 0.5: -2.073 %
  wall return of SiH4 0.6: -0.819 %
  recombination 1.5e-10 cm3/s: -1.951 %
  feed and pumping, 1.0 s: -1.934 %
  these four together -1.257 %
  undiluted SiH4, recombination only 68.3 %
Resolved diffusion, late error -2.125 %
Centre-peaked source changes wall time by 7.61 %
H abstraction rate/kl (k=2e-12 cm3/s): 0.103 %
SiH2+SiH4 rate/kf, upper estimate (k=2e-10 cm3/s): 5.13 %
Knudsen number 3D/(speed*gap): 0.069
checks complete
```
